## Which power law governs the drift of monolayer islands on Cu(001)?

**Question.** I have drift velocities of circular, one-atom-high Cu islands on Cu(001) and of circular, one-atom-deep vacancy islands of the same radii. The numbers were made up for this exercise, in the form a kinetic calculation would yield, and rounded to two decimals. The temperature is 600 K. Each mobile Cu atom, on a terrace or at a step edge, feels a force $F$ of 0.01 meV/nm along $+x$. Velocities are positive along $F$.

| $R$ (nm) | adatom island, $v_\text{ad}$ (nm/s) | vacancy island, $v_\text{vac}$ (nm/s) |
|---|---|---|
| 10 | 0.53 | −1.48 |
| 20 | −0.19 | −1.18 |
| 40 | −0.62 | −1.13 |

Each velocity has an independent standard error of 0.01 nm/s, rounding included. Radii, force and temperature carry no error. The model has isotropic step edges, and no atom passes between an edge and its upper terrace.

I expected a speed proportional to $1/R$, $R^0$ or $R$. Yet between the smallest and largest vacancy islands the log-log slope of the speed is −0.19, and the adatom islands even change direction. Which transport parameters follow from these data, and how well are they determined?

---

**Answer.** Two currents act at once. Their contributions to the island velocity have opposite signs for adatom islands and equal signs for vacancy islands, so each pair of equal radius separates them.

### Edge current

Let $\theta$ be the polar angle from $+x$, $\Omega$ the area per atom, and $M_\text{edge}$ the edge mobility, defined by (atoms per time along the edge) = $M_\text{edge}\times$ (tangential force). The counterclockwise current is

$$I=-M_\text{edge}F\sin\theta .$$

I take the edge to be in local equilibrium. A circle has uniform curvature, so capillarity adds no edge current. For an adatom island, atom conservation gives the outward normal velocity

$$v_n=-\frac{\Omega}{R}\frac{dI}{d\theta}=\frac{\Omega M_\text{edge}F}{R}\cos\theta .$$

A rigid shift at velocity $v$ has $v_n=v\cos\theta$, so the island moves at $+A/R$ with $A=\Omega M_\text{edge}F$. For a vacancy island, added atoms move the edge towards the centre, and the velocity is $-A/R$.

### Terrace current

Adatoms on the lower terrace have diffusivity $D$, equilibrium density $c_\text{eq}$ and attachment coefficient $k$. Further premises:

- The density is quasi-steady, and the edge's motion is left out of the diffusion problem.
- $c_\text{eq}$ is the same for all edges, with its curvature dependence left out.
- Terms beyond first order in $F$ are dropped. The largest $FR/k_BT$ in the table is 0.0077.

Write $c=c_\text{eq}+c_1$. The flux is

$$\mathbf j=-D\nabla c_1+\frac{Dc_\text{eq}}{k_BT}\mathbf F,\qquad \nabla^2c_1=0 .$$

The flux arriving at the edge equals $kc_1$. With $d=D/k$, the solutions are

$$c_1^\text{in}=\frac{c_\text{eq}F}{k_BT}\,\frac{d}{R+d}\,r\cos\theta,\qquad
c_1^\text{out}=-\frac{c_\text{eq}F}{k_BT}\,\frac{dR^2}{R+d}\,\frac{\cos\theta}{r}.$$

The first holds inside a vacancy island. The second holds outside an adatom island on an unbounded terrace whose density tends to $c_\text{eq}$ far away.

Inside a vacancy island, atoms attach at the downstream edge and fill it in. Outside an adatom island, atoms attach at the upstream edge and extend it. Both islands therefore move *against* the force, at velocity $-W$:

$$W(R)=V\frac{R}{R+d},\qquad V=\Omega Dc_\text{eq}\frac{F}{k_BT}.$$

Adding the two contributions,

$$v_\text{ad}=\frac AR-W,\qquad v_\text{vac}=-\frac AR-W .$$

The three power laws are the limits of these terms:

- **Periphery:** speed $A/R\propto R^{-1}$.
- **Terrace limited, $R\gg d$:** $W\to V\propto R^0$.
- **Attachment limited, $R\ll d$:** $W\to VR/d\propto R$.

### Separating the data

Half the difference and half the negative sum of each pair are

$$P=\frac{v_\text{ad}-v_\text{vac}}2=\frac AR,\qquad W=-\frac{v_\text{ad}+v_\text{vac}}2 .$$

| $R$ (nm) | $P$ (nm/s) | $W$ (nm/s) | $RP$ (nm²/s) |
|---|---|---|---|
| 10 | 1.005 | 0.475 | 10.05 |
| 20 | 0.495 | 0.685 | 9.90 |
| 40 | 0.255 | 0.875 | 10.20 |

With $\sigma$ the error of one velocity, $P$ and $W$ each have standard error $s=\sigma/\sqrt2$, here 0.0071 nm/s. Their covariance vanishes because the two velocities have equal, independent errors.

**Edge term.** Least squares over all three radii gives

$$A=\frac{\sum_i P_i/R_i}{\sum_i1/R_i^2},\qquad \sigma_A=\frac{s}{\sqrt{\sum_i1/R_i^2}},$$

so $A$ is 10.03 ± 0.06 nm²/s. Each $RP$ in the table agrees with this value within its own standard error $Rs$.

**Terrace term.** Rearranging $W$ gives a straight line in $R$:

$$\frac RW=\frac{R+d}{V}.$$

I use the smallest and largest radii, labelled 1 and 3, and keep the middle one as a check:

$$V=\frac{R_3-R_1}{R_3/W_3-R_1/W_1},\qquad d=\frac{VR_1}{W_1}-R_1 .$$

The results are $V$ = 1.216 nm/s and $d$ = 15.6 nm. At the middle radius they predict $W$ = 0.683 nm/s, which agrees with the table within $s$.

### How the errors carry through

Let $\epsilon_i=\delta W_i/W_i$. Differentiating $\ln W_i$ gives

$$\epsilon_i=\frac{\delta V}{V}-\frac{\delta d}{R_i+d}.$$

Solving the equations for $i=1$ and $i=3$,

$$\delta d=\frac{(R_1+d)(R_3+d)}{R_3-R_1}(\epsilon_3-\epsilon_1),$$

$$\frac{\delta V}{V}=\frac{(R_3+d)\epsilon_3-(R_1+d)\epsilon_1}{R_3-R_1}.$$

The errors $\epsilon_1$ and $\epsilon_3$ are independent, with standard deviations $s/W_1$ and $s/W_3$. Adding their contributions in quadrature gives $\sigma_d$ = 0.8 nm and $\sigma_V$ = 0.024 nm/s.

The errors of $V$ and $d$ are correlated, which matters for $kc_\text{eq}=Dc_\text{eq}/d\propto V/d$. Subtracting $\delta d/d$ from $\delta V/V$ before squaring,

$$\frac{\delta(kc_\text{eq})}{kc_\text{eq}}=\frac{R_3(R_1+d)\epsilon_1-R_1(R_3+d)\epsilon_3}{d(R_3-R_1)} .$$

This gives 3.4 percent. Treating $V$ and $d$ as independent would give 5.5 percent, an overestimate.

### The transport parameters

With an assumed area per atom $\Omega$ of 0.065 nm², taken without error,

$$M_\text{edge}=\frac{A}{\Omega F},\qquad Dc_\text{eq}=\frac{Vk_BT}{\Omega F}.$$

| Parameter | Inferred value | Relative standard error (percent) |
|---|---|---|
| $M_\text{edge}$ | 1.54 × 10⁷ nm/(eV s) | 0.62 |
| $Dc_\text{eq}$ | 9.68 × 10⁴ s⁻¹ | 2.0 |
| $d=D/k$ | 15.6 nm | 5.2 |
| $kc_\text{eq}$ | 6200 nm⁻¹ s⁻¹ | 3.4 |

These are parameters of the model. The velocities cannot separate $D$, $k$ and $c_\text{eq}$: multiplying $D$ and $k$ by any factor and dividing $c_\text{eq}$ by it leaves every velocity unchanged.

### Why your plot shows no single power

The local exponent of the terrace term is

$$\frac{d\ln W}{d\ln R}=\frac{d}{R+d},$$

which falls from 0.61 to 0.28 across your radii. The data thus lie between the attachment-limited and terrace-limited laws, with the $1/R$ edge term added.

The adatom islands reverse where $A/R=W$:

$$R_*=\frac{A+\sqrt{A^2+4AVd}}{2V},$$

which is 16.2 nm. Smaller islands move along the force and larger ones against it, matching the sign change between your first two rows.